**Bulk phonon tunnelling through a van der Waals spring**

The program examines h = B k_B² T K²/(3ħμ²) with |K| = A/(2πd⁴), the conductance per area carried by bulk phonons between two equal elastic half-spaces. Here d is the gap, K the spring stiffness per area, A the Hamaker constant, μ the shear modulus, T the temperature and B a number set by the ratio of sound speeds. It asserts that the surface compliance and the transmission agree with explicit matching of elastic waves, and that the stiffness agrees with a second difference of the summed pair energy. It also asserts that the closed conductance agrees with the full frequency and wavevector integral, and that the Rayleigh-wave formula agrees with integration using complex sound speeds. For silica-like values at 1 K and 2 nm the output gives a bulk conductance of 4.5×10⁻⁵ W/(m² K) and a gap exponent of 7.997. A single normal-incidence channel has exponent 3.999, which shows that the three-dimensional mode count is needed for the eighth power. In the same uniform-spring model, Rayleigh waves with an assumed quality factor of 1000 carry far more heat, 3.0×10⁻² W/(m² K), and depart from the eighth power at the smallest gaps. With a finite-wavelength spring that counts only the motion of the surfaces, and not the density changes beneath them, the bulk exponent at 300 K is 8.98. That figure belongs to the elastic-continuum model, not to real silica, which scatters phonons strongly at the higher thermal frequencies.

## Numerical check

```python
"""
Result under test: bulk acoustic phonons crossing a vacuum gap d between two equal
elastic half-spaces, coupled by a uniform nonretarded van der Waals spring K, give
    h = B kB^2 T K^2 / (3 hbar mu^2),   |K| = A / (2 pi d^4),   so h ~ d^-8,
if transmission is weak and thermal wavelengths are long compared with d.
Symbols: h conductance per area, A Hamaker constant, mu shear modulus, rho density,
ct, cl transverse and longitudinal speeds, q lateral wavevector, s = q ct / omega,
G normal surface compliance = g(s)/(rho ct omega), B = integral of s (Im g)^2 over 0<s<1.
Time factor exp(-i omega t). K is signed (negative for attraction).
The Rayleigh-wave share, finite-q springs, retardation and photons are sized as well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import kv, j0

hbar, kB, c0, eV = const.hbar, const.k, const.c, const.e
nm = 1e-9

# rough typical values for silica
rho, cl, ct = 2200.0, 6000.0, 3800.0
eps_optical, uv_energy_eV = 2.1, 13.0
quality, eps_microwave, loss_tangent = 1000.0, 3.8, 5e-4
surface_potential = 0.1
T, gap = 1.0, 2 * nm
mu, Zt, Zl = rho * ct**2, rho * ct, rho * cl
speed_ratio = cl / ct
poisson = (cl**2 - 2 * ct**2) / (2 * (cl**2 - ct**2))
omega_uv = uv_energy_eV * eV / hbar


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def local_exponent(f, x, step=1.01):
    return np.log(f(x * step) / f(x / step)) / (2 * np.log(step))


# ---------- elastic surface response ----------
def compliance(q, omega, c_t, c_l, density):
    kt2 = (omega / c_t)**2 * (1 + 1e-14j)   # tiny loss selects outgoing waves
    kl2 = (omega / c_l)**2 * (1 + 1e-14j)
    a_l, a_t = np.sqrt(q * q - kl2), np.sqrt(q * q - kt2)
    rayleigh = (2 * q * q - kt2)**2 - 4 * q * q * a_l * a_t
    return -a_l * kt2 / (density * c_t**2 * rayleigh)


def g_of_s(s):
    return compliance(s, 1.0, 1.0, speed_ratio, 1.0)


def partial_wave(kind, kz, q):
    """Displacements and stresses at z=0, in units rho = ct = omega = 1."""
    ux, uz = (q, kz) if kind == "P" else (kz, -q)
    lam = speed_ratio**2 - 2
    szz = 1j * (lam * (q * ux + kz * uz) + 2 * kz * uz)
    sxz = 1j * (kz * ux + q * uz)
    return np.array([ux, uz, szz, sxz], dtype=complex)


def vertical_k(q):
    return (np.sqrt(complex(1 / speed_ratio**2 - q * q)),
            np.sqrt(complex(1 - q * q)))


def compliance_by_matching(q):
    kp, ks = vertical_k(q)
    P, S = partial_wave("P", kp, q), partial_wave("S", ks, q)
    # body z>0: unit normal force on its surface means szz = -1, sxz = 0
    amp = np.linalg.solve([[P[2], S[2]], [P[3], S[3]]], [-1, 0])
    return amp[0] * P[1] + amp[1] * S[1]


def transmission_by_matching(q, spring):
    kp, ks = vertical_k(q)
    rP, rS = partial_wave("P", -kp, q), partial_wave("S", -ks, q)
    tP, tS = partial_wave("P", kp, q), partial_wave("S", ks, q)
    total = 0.0
    for inc, kz in ((tP, kp), (tS, ks)):
        if abs(kz.imag) > 1e-12:
            continue
        M = np.array([
            [rP[3], rS[3], 0, 0],
            [0, 0, tP[3], tS[3]],
            [rP[2], rS[2], -tP[2], -tS[2]],
            [spring * rP[1], spring * rS[1],
             tP[2] - spring * tP[1], tS[2] - spring * tS[1]]])
        rhs = -np.array([inc[3], 0, inc[2], spring * inc[1]])
        amp = np.linalg.solve(M, rhs)
        out = amp[2] * tP + amp[3] * tS

        def flux(f):
            return -0.5 * np.real(f[2] * np.conj(-1j * f[1])
                                  + f[3] * np.conj(-1j * f[0]))
        total += flux(out) / flux(inc)
    return total


def transmission_formula(q, spring):
    G = g_of_s(q)
    return 4 * spring**2 * G.imag**2 / abs(1 + 2 * spring * G)**2


for s_test in (0.2, 0.5, 0.8, 0.95, 1.3):
    assert abs(compliance_by_matching(s_test) / g_of_s(s_test) - 1) < 1e-6
for s_test in (0.2, 0.5, 0.8, 0.95):
    for k_test in (-0.7, -0.01, 0.4):
        exact = transmission_by_matching(s_test, k_test)
        assert abs(exact / transmission_formula(s_test, k_test) - 1) < 1e-6
    doubled = (transmission_by_matching(s_test, -2e-4)
               / transmission_by_matching(s_test, -1e-4))
    assert abs(doubled - 4) < 0.01


# ---------- van der Waals spring ----------
def pair_energy(d):
    """Energy per area for A = 1 by summing -C/r^6 over both half-spaces."""
    v, wt = gauss(-1, 1, 200)
    x, dx = (1 + v) / (1 - v), 2 * wt / (1 - v)**2
    depth, lateral = x[:, None], x[None, :]
    f = depth * 2 * np.pi * lateral / (lateral**2 + (depth + d)**2)**3
    return -(dx @ f @ dx) / np.pi**2


e = 0.02
curvature = (pair_energy(1 + e) - 2 * pair_energy(1) + pair_energy(1 - e)) / e**2
assert abs(curvature / (-1 / (2 * np.pi)) - 1) < 3e-3  # finite-difference error


def kernel(y):
    return 0.5 * y**2 * kv(2, y)


for y_test in (0.5, 2.0):
    hankel = quad(lambda x: 2 * np.pi * x * j0(y_test * x) / (x * x + 1)**3,
                  0, 60, limit=400)[0]
    assert abs(hankel / (0.5 * np.pi * kernel(y_test)) - 1) < 1e-4


def permittivity(xi):
    return 1 + (eps_optical - 1) / (1 + (xi / omega_uv)**2)


def hamaker(n=120):
    phi, w = gauss(0, np.pi / 2, n)
    xi = omega_uv * np.tan(phi)
    r2 = ((permittivity(xi) - 1) / (permittivity(xi) + 1))**2
    li3 = sum(r2**m / m**3 for m in range(1, 40))
    return 3 * hbar / (4 * np.pi) * np.sum(w * omega_uv / np.cos(phi)**2 * li3)


def lifshitz_stiffness(d, n=200):
    """Magnitude of the force gradient per area with retardation kept."""
    phi, w = gauss(0, np.pi / 2, n)
    xi0 = 1 / (1 / omega_uv + 2 * d / c0)
    xi = (xi0 * np.tan(phi))[:, None]
    dxi = w * xi0 / np.cos(phi)**2
    y, wy = np.polynomial.laguerre.laggauss(40)
    kap = xi / c0 + y[None, :] / (2 * d)
    ep = permittivity(xi)
    kap1 = np.sqrt(kap**2 + (ep - 1) * (xi / c0)**2)
    decay = np.exp(-2 * kap * d)
    total = 0
    for r in ((kap - kap1) / (kap + kap1), (ep * kap - kap1) / (ep * kap + kap1)):
        total = total + r**2 / (1 - r**2 * decay)**2
    inner = (2 * kap**3 * total * np.exp(-2 * d * xi / c0)) @ wy / (2 * d)
    return hbar / (2 * np.pi**2) * np.sum(dxi * inner)


A = hamaker()
A_shift = abs(hamaker(240) / A - 1)


def spring(d):
    return -A / (2 * np.pi * d**4)


assert A_shift < 1e-6
assert abs(lifshitz_stiffness(1e-12) / abs(spring(1e-12)) - 1) < 2e-3
far_exponent = -local_exponent(lifshitz_stiffness, 2e-5)
assert abs(far_exponent - 5) < 0.05


# ---------- conductance of bulk phonons ----------
def slowness_nodes(n):
    """Nodes s and weights for s ds on 0<s<1, split where the P wave turns evanescent."""
    phi, w = gauss(0, np.pi / 2, n)
    a2 = 1 / speed_ratio**2
    sc = np.sin(phi) * np.cos(phi) * w
    s = np.concatenate([np.sqrt(a2) * np.sin(phi),
                        np.sqrt(a2 + (1 - a2) * np.sin(phi)**2)])
    return s, np.concatenate([a2 * sc, (1 - a2) * sc])


def thermal_nodes(n):
    t, w = gauss(np.log(1e-8), np.log(60), n)
    x = np.exp(t)
    return x, w * x, (0.5 * x / np.sinh(0.5 * x))**2


def bulk_number(n=80):
    s, w = slowness_nodes(n)
    return np.sum(w * g_of_s(s).imag**2)


B = bulk_number()
B_shift = abs(bulk_number(160) / B - 1)
assert B_shift < 1e-5


def bulk_h(K, temp, cutoff_gap=None, n=80):
    """Full transmission; cutoff_gap switches on the finite-q spring (surface motion only)."""
    wT = kB * temp / hbar
    s, ws = slowness_nodes(n)
    x, dx, weight = thermal_nodes(5 * n)
    g = g_of_s(s)[None, :]
    eta = (K / (Zt * wT * x))[:, None]
    F = 1.0
    if cutoff_gap is not None:
        F = kernel(s[None, :] * x[:, None] * wT * cutoff_gap / ct)
    trans = 4 * (eta * F * g.imag)**2 / abs((1 + eta * g)**2 - (eta * F * g)**2)**2
    channels = (x * wT / ct)**2 * (trans @ ws)
    return kB * wT / (4 * np.pi**2) * np.sum(dx * weight * channels)


def closed_h(K, temp):
    return B * kB**2 * temp * K**2 / (3 * hbar * mu**2)


K = spring(gap)
h_bulk, h_closed = bulk_h(K, T), closed_h(K, T)
mesh_shift = abs(bulk_h(K, T, n=160) / h_bulk - 1)
assert mesh_shift < 1e-4
assert abs(h_bulk / h_closed - 1) < 0.01
assert abs(bulk_h(spring(10 * nm), T) / closed_h(spring(10 * nm), T) - 1) < 1e-4
assert abs(bulk_h(-K, T) / h_bulk - 1) < 0.01
exp_bulk = -local_exponent(lambda d: bulk_h(spring(d), T), gap)
assert abs(exp_bulk - 8) < 0.05
power_weak = local_exponent(lambda k: bulk_h(k, T), abs(K))
power_stiff = local_exponent(lambda k: bulk_h(k, T), 1e6 * abs(K))
assert abs(power_weak - 2) < 0.02 and abs(power_stiff) < 0.3


# ---------- one normal-incidence channel ----------
def single_channel(K1):
    wT = kB * T / hbar
    x, dx, weight = thermal_nodes(500)
    trans = 4 * K1**2 / ((Zl * wT * x)**2 + 4 * K1**2)
    return kB * wT / (2 * np.pi) * np.sum(dx * weight * trans)


one_h = single_channel(K)
assert abs(one_h / (kB * abs(K) / (2 * Zl)) - 1) < 0.01
exp_one = -local_exponent(lambda d: single_channel(spring(d)), gap)
assert abs(exp_one - 4) < 0.05


# ---------- Rayleigh waves ----------
def rayleigh_function(s):
    return ((2 * s * s - 1)**2
            - 4 * s * s * np.sqrt(s * s - 1 / speed_ratio**2) * np.sqrt(s * s - 1))


s_R = brentq(rayleigh_function, 1.0, 2.0)
slope = (rayleigh_function(s_R + 1e-5) - rayleigh_function(s_R - 1e-5)) / 2e-5
pole = -np.sqrt(s_R**2 - 1 / speed_ratio**2) / (s_R * slope)
c_R = ct / s_R

gam = 1 / (s_R * quality)
lossy = 1 - 0.5j / quality
for ratio in (0.1, 1.0, 3.0):
    k_test = -ratio * gam / (2 * pole)
    om = 1 / s_R + gam * np.linspace(-50, 50, 100001)
    G = compliance(1.0, om, lossy, speed_ratio * lossy, 1.0)
    area = trapezoid(4 * k_test**2 * G.imag**2 / abs(1 + 2 * k_test * G)**2, om)
    split = ratio * gam
    assert abs(area / (np.pi * gam * split**2 / (split**2 + gam**2)) - 1) < 0.02


def splitting(d):
    return 2 * abs(spring(d)) * pole / Zt


def rayleigh_h(d, finite_q=False):
    wT = kB * T / hbar
    x, dx, weight = thermal_nodes(500)
    om = x * wT
    w = splitting(d) * (kernel(om * d / c_R) if finite_q else 1.0)
    gamma = om / quality
    f = om / c_R**2 * np.pi * gamma * w**2 / (w**2 + gamma**2)
    return kB * wT / (4 * np.pi**2) * np.sum(dx * weight * f)


weak_R = np.pi * quality * splitting(10 * nm)**2 * kB**2 * T / (12 * hbar * c_R**2)
assert abs(rayleigh_h(10 * nm) / weak_R - 1) < 0.01
exp_R = {d: -local_exponent(rayleigh_h, d * nm) for d in (1, 2, 4, 10)}
assert abs(exp_R[10] - 8) < 0.05 and exp_R[1] < 6

# ---------- neglected effects ----------
finite_q_bulk = bulk_h(K, T, gap) / h_bulk
finite_q_R = rayleigh_h(gap, True) / rayleigh_h(gap)
exp_cold = -local_exponent(lambda d: bulk_h(spring(d), T, d), gap)
exp_room = -local_exponent(lambda d: bulk_h(spring(d), 300.0, d), gap)
assert 8.8 < exp_room < 9.1
retard = lifshitz_stiffness(gap) / abs(K)
exp_stiff = -local_exponent(lifshitz_stiffness, gap)

q_unstable = 2 * abs(K) * (1 - poisson) / mu
static_G = compliance(q_unstable, 1e-3 * ct * q_unstable, ct, cl, rho).real
assert abs(2 * abs(K) * static_G - 1) < 1e-4

eps = eps_microwave * (1 + 1j * loss_tangent)
refl = (eps - 1) / (eps + 1)
photon_integral = quad(lambda u: 4 * u * refl.imag**2 * np.exp(-2 * u)
                       / abs(1 - refl**2 * np.exp(-2 * u))**2, 0, 40)[0]
h_photon = kB**2 * T / (12 * hbar * gap**2) * photon_integral
h_black = 4 * const.sigma * T**3
patch = const.epsilon_0 * surface_potential**2 / gap**3 / abs(K)
wT = kB * T / hbar

# ---------- output ----------
print("Silica facing silica; material inputs are rough typical values")
print(f"density {rho:.0f} kg/m3; cl {cl:.0f} m/s; ct {ct:.0f} m/s")
print(f"optical permittivity {eps_optical}; UV oscillator {uv_energy_eV} eV")
print(f"temperature {T} K; gap {gap/nm:.1f} nm")
print(f"shear modulus {mu/1e9:.2f} GPa; Poisson ratio {poisson:.3f}")
print(f"Hamaker constant {A/eV:.4f} eV; mesh shift {A_shift:.1e}")
print(f"signed stiffness K {K/1e15:.4f} MPa/nm")
print(f"thermal frequency kB T/hbar {wT:.3e} rad/s")
print(f"spring frequency |K|/(rho ct) {abs(K)/Zt:.3e} rad/s")
print(f"gap frequency ct/d {ct/gap:.3e} rad/s")
print(f"bulk number B {B:.5f}; mesh shift {B_shift:.1e}")
print(f"bulk h, closed form {h_closed:.4e} W/(m2 K)")
print(f"bulk h, full integral {h_bulk:.4e} W/(m2 K)")
print(f"full-integral mesh shift {mesh_shift:.1e} (relative)")
print(f"bulk h with +|K| over h with -|K|: {bulk_h(-K, T)/h_bulk:.5f}")
print(f"bulk gap exponent, uniform spring: {exp_bulk:.4f}")
print(f"power of |K| in h: {power_weak:.4f}; spring 1e6 stiffer: {power_stiff:.4f}")
print(f"single channel conductance {one_h:.3e} W/K; gap exponent {exp_one:.4f}")
print(f"Rayleigh speed {c_R:.1f} m/s; pole strength a {pole:.4f}")
print(f"assumed quality factor Q {quality:.0f}")
print(f"Rayleigh splitting w at 2 nm {splitting(gap):.3e} rad/s")
print(f"linewidth at thermal frequency {wT/quality:.3e} rad/s")
for d in (1, 2, 4, 10):
    print(f"gap {d} nm, uniform spring: bulk h {bulk_h(spring(d*nm), T):.3e}, "
          f"Rayleigh h {rayleigh_h(d*nm):.3e} W/(m2 K)")
for d in (1, 2, 4, 10):
    print(f"gap {d} nm, uniform spring: Rayleigh gap exponent {exp_R[d]:.3f}")
print("Neglected effects at 2 nm:")
print(f"finite-q spring (surface motion only): bulk factor {finite_q_bulk:.4f}, Rayleigh {finite_q_R:.4f}")
print(f"bulk gap exponent with finite-q spring (surface motion only): 1 K {exp_cold:.3f}, 300 K {exp_room:.3f}")
print(f"retarded over nonretarded stiffness {retard:.4f}")
print(f"stiffness gap exponent: 2 nm {exp_stiff:.3f}, 20 um {far_exponent:.3f}")
print(f"microwave permittivity {eps_microwave}, loss tangent {loss_tangent}")
print(f"near-field photon h {h_photon:.3e} W/(m2 K)")
print(f"blackbody h {h_black:.3e} W/(m2 K)")
print(f"times permittivity (dielectric limit) {eps_microwave*h_black:.3e} W/(m2 K)")
print(f"stiffness from {surface_potential} V between conductors, over |K|: {patch:.4f}")
print(f"unstable beyond lateral wavelength {2*np.pi/q_unstable*1e6:.1f} um")
print("finished without a failed check")
```

Printed output:

```
Silica facing silica; material inputs are rough typical values
density 2200 kg/m3; cl 6000 m/s; ct 3800 m/s
optical permittivity 2.1; UV oscillator 13.0 eV
temperature 1.0 K; gap 2.0 nm
shear modulus 31.77 GPa; Poisson ratio 0.165
Hamaker constant 0.3860 eV; mesh shift 1.3e-15
signed stiffness K -0.6151 MPa/nm
thermal frequency kB T/hbar 1.309e+11 rad/s
spring frequency |K|/(rho ct) 7.358e+07 rad/s
gap frequency ct/d 1.900e+12 rad/s
bulk number B 0.19918; mesh shift 3.4e-15
bulk h, closed form 4.4994e-05 W/(m2 K)
bulk h, full integral 4.4959e-05 W/(m2 K)
full-integral mesh shift 2.8e-14 (relative)
bulk h with +|K| over h with -|K|: 1.00093
bulk gap exponent, uniform spring: 7.9971
power of |K| in h: 2.0001; spring 1e6 stiffer: -0.0015
single channel conductance 3.216e-16 W/K; gap exponent 3.9991
Rayleigh speed 3438.7 m/s; pole strength a 0.1946
assumed quality factor Q 1000
Rayleigh splitting w at 2 nm 2.864e+07 rad/s
linewidth at thermal frequency 1.309e+08 rad/s
gap 1 nm, uniform spring: bulk h 1.140e-02, Rayleigh h 2.251e+00 W/(m2 K)
gap 2 nm, uniform spring: bulk h 4.496e-05, Rayleigh h 2.962e-02 W/(m2 K)
gap 4 nm, uniform spring: bulk h 1.757e-07, Rayleigh h 1.274e-04 W/(m2 K)
gap 10 nm, uniform spring: bulk h 1.152e-10, Rayleigh h 8.401e-08 W/(m2 K)
gap 1 nm, uniform spring: Rayleigh gap exponent 3.816
gap 2 nm, uniform spring: Rayleigh gap exponent 7.596
gap 4 nm, uniform spring: Rayleigh gap exponent 7.974
gap 10 nm, uniform spring: Rayleigh gap exponent 7.999
Neglected effects at 2 nm:
finite-q spring (surface motion only): bulk factor 0.9918, Rayleigh 0.9770
bulk gap exponent with finite-q spring (surface motion only): 1 K 8.013, 300 K 8.975
retarded over nonretarded stiffness 0.9859
stiffness gap exponent: 2 nm 4.025, 20 um 5.000
microwave permittivity 3.8, loss tangent 0.0005
near-field photon h 1.252e-03 W/(m2 K)
blackbody h 2.268e-07 W/(m2 K)
times permittivity (dielectric limit) 8.619e-07 W/(m2 K)
stiffness from 0.1 V between conductors, over |K|: 0.0180
unstable beyond lateral wavelength 194.3 um
finished without a failed check
```
